# The donor level of germanium's direct valley: a numerical check

```python
"""Donor state of the direct (Gamma) valley of germanium.
Result under test: binding R = m/(2 eps^2) hartree below the Gamma edge, and
a resonance in the L continuum with elastic full width
  2 pi Nv U^2 |F(0)|^2 g(E) S.
m: Gamma mass; eps: dielectric constant; F: Gamma envelope; U: contact
intervalley strength; Nv: number of L valleys; E: energy above the L edge;
g: L density of states per spin, valley and volume; S: Coulomb enhancement.
Hartree atomic units inside; engineering units in the printout.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.sparse import diags, bmat
from scipy.sparse.linalg import eigs
from scipy.special import expit

HA_EV = const.physical_constants["Hartree energy in eV"][0]
HA_MEV = 1000 * HA_EV
BOHR = const.physical_constants["Bohr radius"][0]
BOHR_NM = BOHR * 1e9
BOHR_CM = BOHR * 100
KB = const.k / const.e / HA_EV

# Rough typical germanium parameters and chosen conditions
m_gamma, eps = 0.038, 16.0
m_long, m_trans, valleys = 1.59, 0.082, 4
delta_ev, gap_ev = 0.15, 0.90
lattice_nm, mass_density = 0.566, 5323.0
phonon_mev, deform_ev_cm = 27.0, 4.0e8
central_shift_mev = 4.0
temperature, donor_density = 10.0, 1.0e14
m_dos = (m_long * m_trans**2) ** (1 / 3)
delta = delta_ev / HA_EV


def radial_ground(mass, dielectric, box, points, screening=np.inf):
    h = box / (points + 1)
    r = h * np.arange(1, points + 1)
    diagonal = 1 / (mass * h**2) - np.exp(-r / screening) / (dielectric * r)
    off = np.full(points - 1, -0.5 / (mass * h**2))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def dos(energy, mass):
    return mass**1.5 * np.sqrt(2 * max(energy, 0.0)) / (2 * np.pi**2)


def coulomb_factor(energy, mass, dielectric):
    x = 2 * np.pi * mass / (dielectric * np.sqrt(2 * mass * energy))
    return x / (1 - np.exp(-x))


def contact_width(strength, density0, energy, mass, dielectric, number):
    return (2 * np.pi * number * strength**2 * density0 * dos(energy, mass)
            * coulomb_factor(energy, mass, dielectric))


# Hydrogenic binding: formula against radial diagonalization
binding = m_gamma / (2 * eps**2)
radius = eps / m_gamma
density_gamma = 1 / (np.pi * radius**3)
coarse = -radial_ground(m_gamma, eps, 20 * radius, 1999)
fine = -radial_ground(m_gamma, eps, 20 * radius, 3999)
assert abs(fine / binding - 1) < 1e-4
energy_res = delta - binding
assert energy_res > 0

# Anisotropic L donor: closed variational energy against direct quadrature


def l_energy(log_lengths):
    at, al = np.exp(log_lengths)
    kinetic = (2 / (m_trans * at**2) + 1 / (m_long * al**2)) / 6
    root = np.sqrt(complex(at**2 - al**2))
    inverse_r = (np.arcsin(root / at) / root).real
    return kinetic - inverse_r / eps


fit = minimize(l_energy, np.log([120.0, 45.0]), method="Nelder-Mead",
               options={"xatol": 1e-8, "fatol": 1e-14})
at, al = np.exp(fit.x)
l_binding = -fit.fun


def l_trial(rho, z):
    return np.exp(-np.sqrt(rho**2 / at**2 + z**2 / al**2))


xr, wr = np.polynomial.legendre.leggauss(240)
xu, wu = np.polynomial.legendre.leggauss(100)
rr = 10 * at * (xr + 1)
uu = (xu + 1) / 2
R2, U2 = np.meshgrid(rr, uu, indexing="ij")
weight = np.outer(wr * 10 * at * rr**2, wu / 2)
rho, zz = R2 * np.sqrt(1 - U2**2), R2 * U2
step = 1e-3
trial = l_trial(rho, zz)
d_rho = (l_trial(rho + step, zz) - l_trial(rho - step, zz)) / (2 * step)
d_z = (l_trial(rho, zz + step) - l_trial(rho, zz - step)) / (2 * step)
local = d_rho**2 / (2 * m_trans) + d_z**2 / (2 * m_long) - trial**2 / (eps * R2)
direct_l = np.sum(weight * local) / np.sum(weight * trial**2)
assert abs(direct_l / fit.fun - 1) < 1e-3
density_l = 1 / (np.pi * at**2 * al)
assert abs(density_l * 4 * np.pi * np.sum(weight * trial**2) - 1) < 1e-3

# L density of states: count plane waves inside the ellipsoid
box = 6000.0
dk = 2 * np.pi / box
nt = int(np.sqrt(2 * m_trans * energy_res) / dk) + 1
nl = int(np.sqrt(2 * m_long * energy_res) / dk) + 1
t = np.arange(-nt, nt + 1) * dk
l = np.arange(-nl, nl + 1) * dk
band = ((t[:, None, None]**2 + t[None, :, None]**2) / (2 * m_trans)
        + l[None, None, :]**2 / (2 * m_long))
counted = np.count_nonzero(band < energy_res) / box**3
integrated = quad(lambda e: dos(e, m_dos), 0, energy_res)[0]
assert abs(counted / integrated - 1) < 0.01

# Resonance pole in a scaled two-channel model (Gamma mass and eps are one)
model_mass, model_range, model_coupling, model_offset = 1.5, 0.3, 0.1, 2.0


def model_pole(angle, coupling, l_edge):
    points, extent = 2999, 30.0
    h = extent / (points + 1)
    r = h * np.arange(1, points + 1)
    phase = np.exp(1j * angle)
    lap = diags([np.ones(points - 1), -2 * np.ones(points),
                 np.ones(points - 1)], [-1, 0, 1]) / h**2
    coul = diags(-1 / (r * phase))
    gamma_block = -lap / (2 * phase**2) + coul
    l_block = (-lap / (2 * model_mass * phase**2) + coul
               + diags(np.full(points, l_edge)))
    mix = diags(coupling * np.exp(-(r * phase / model_range)**2))
    ham = bmat([[gamma_block, mix], [mix, l_block]], format="csc")
    return eigs(ham, k=1, sigma=-0.5 + 0.01j, v0=np.ones(2 * points, complex),
                return_eigenvectors=False)[0]


def pole_width(angle, l_edge):
    # Subtracting the uncoupled root removes the complex mesh error.
    return -2 * (model_pole(angle, model_coupling, l_edge)
                 - model_pole(angle, 0.0, l_edge)).imag


def golden_width(reach, coupling):
    energy = model_offset - 0.5
    k = np.sqrt(2 * model_mass * energy)
    x, w = np.polynomial.legendre.leggauss(40)
    r, w = 3 * reach * (x + 1), 3 * reach * w
    wave = np.array([float(mp.re(mp.coulombf(0, -model_mass / k, k * q)))
                     for q in r]) * np.sqrt(2 * model_mass / (np.pi * k))
    amp = np.sum(w * 2 * r * np.exp(-r) * coupling
                 * np.exp(-(r / reach)**2) * wave)
    return 2 * np.pi * amp**2


width_a = pole_width(0.25, -model_offset)
width_b = pole_width(0.35, -model_offset)
width_golden = golden_width(model_range, model_coupling)
width_closed = pole_width(0.25, 1.0)
assert width_a > 0
assert abs(width_a / width_b - 1) < 0.01
assert abs(width_a / width_golden - 1) < 0.02
assert abs(width_closed) < 0.01 * width_a
short = 5e-4
short_strength = np.pi**1.5 * short**3
short_contact = contact_width(short_strength, 1 / np.pi, model_offset - 0.5,
                              model_mass, 1.0, 1)
assert abs(golden_width(short, 1.0) / short_contact - 1) < 0.01

# Elastic width in germanium: two estimates of the contact strength
q_l = np.sqrt(3) * np.pi / (lattice_nm / BOHR_NM)
u_point = 4 * np.pi / (eps * q_l**2)
u_central = central_shift_mev / HA_MEV / (valleys * density_l)
elastic_point, elastic_central = [
    contact_width(u, density_gamma, energy_res, m_dos, eps, valleys)
    for u in (u_point, u_central)]
central_gamma = u_central * density_gamma

# Phonon factors: thermal oscillator matrix elements, unit mass and frequency
x = np.linspace(-9, 9, 701)
h = x[1] - x[0]
level, state = eigh_tridiagonal(1 / h**2 + x**2 / 2,
                                np.full(len(x) - 1, -0.5 / h**2),
                                select="i", select_range=(0, 20))
prob = np.exp(-(level - level[0]))
prob /= prob.sum()
up = np.array([np.dot(state[:, i + 1], x * state[:, i])**2 for i in range(20)])
n_unit = 1 / np.expm1(1.0)
assert abs(np.sum(prob[:-1] * up) - (n_unit + 1) / 2) < 1e-3
assert abs(np.sum(prob[1:] * up) - n_unit / 2) < 1e-3

omega = phonon_mev / HA_MEV
deform = deform_ev_cm / HA_EV * BOHR_CM
rho_au = mass_density * BOHR**3 / const.m_e


def phonon_width(temp):
    n = 1 / np.expm1(omega / (KB * temp))
    final = ((n + 1) * dos(energy_res - omega, m_dos)
             + n * dos(energy_res + omega, m_dos))
    return np.pi * deform**2 / (rho_au * omega) * valleys * final


phonon_cold, phonon_room = phonon_width(temperature), phonon_width(300.0)
lifetime_fs = const.hbar / (phonon_cold * HA_EV * const.e) * 1e15

# Nonparabolicity: mean square kinetic energy from the 1s momentum density
p4 = quad(lambda p: 32 * p**6 / (np.pi * (1 + p * p)**4), 0, np.inf)[0]
assert abs(p4 - 5) < 1e-6
nonparabolic = -5 * binding**2 / (gap_ev / HA_EV)

# Screening length at which the 1s state disappears, in units of its radius


def far_slope(length):
    sol = solve_ivp(lambda s, y: [y[1], -2 * length * np.exp(-s) / s * y[0]],
                    (1e-6, 30), [1e-6, 1.0], rtol=1e-9, atol=1e-11)
    return sol.y[1, -1]


critical = brentq(far_slope, 0.6, 1.1)
assert radial_ground(1, 1, 60, 5999, critical * 0.85) > 0
assert radial_ground(1, 1, 60, 5999, critical * 1.2) < 0
thermal = KB * temperature
screen_length = critical * radius
screen_density = eps * thermal / (4 * np.pi * screen_length**2)


def free_density(eta):
    # The substitution energy/kT = y^2 removes the square-root endpoint.
    integral = quad(lambda y: 2 * y**2 * expit(eta - y**2), 0, 8)[0]
    return (2 * valleys * m_dos**1.5 * np.sqrt(2) * thermal**1.5
            / (2 * np.pi**2) * integral)


eta0 = brentq(lambda eta: free_density(eta) / screen_density - 1, -15, 5)
slope = (free_density(eta0 + 0.01) - free_density(eta0 - 0.01)) / (0.02 * thermal)
assert abs(np.sqrt(eps / (4 * np.pi * slope)) / screen_length - 1) < 0.05

overlap = donor_density ** (1 / 3) * radius * BOHR_CM
field_kv_cm = binding * HA_EV / (radius * BOHR_CM) / 1000

# Conclusions that depend on the chosen numbers
assert 1.8 < binding * HA_MEV < 2.3
assert elastic_central < 0.1 * binding
assert phonon_cold > elastic_central
assert phonon_room > binding

print(f"Gamma mass: {m_gamma:.3f} electron masses")
print(f"Dielectric constant: {eps:.1f}")
print(f"L masses, long. and transv.: {m_long:.2f}, {m_trans:.3f} electron masses")
print(f"L density-of-states mass per valley: {m_dos:.4f} electron masses")
print(f"Gamma edge above L edge: {1000 * delta_ev:.1f} meV")
print(f"Gamma donor binding: {binding:.4e} hartree")
print(f"Gamma donor binding: {binding * HA_MEV:.3f} meV")
print(f"Binding from radial mesh: {fine * HA_MEV:.5f} meV")
print(f"Shift on halving the mesh: {(fine - coarse) * HA_MEV:.1e} meV")
print(f"Gamma donor radius: {radius:.1f} bohr = {radius * BOHR_NM:.2f} nm")
print(f"Resonance above L edge: {energy_res * HA_MEV:.2f} meV")
print(f"L donor binding, variational: {l_binding * HA_MEV:.2f} meV")
print(f"L donor lengths, transv. and long.: {at * BOHR_NM:.2f}, {al * BOHR_NM:.2f} nm")
print(f"Resonance above L donor level: {(energy_res + l_binding) * HA_MEV:.1f} meV")
print(f"Model pole width, angle 0.25: {width_a:.4e} scaled hartree")
print(f"Model pole width, angle 0.35: {width_b:.4e} scaled hartree")
print(f"Model golden-rule width: {width_golden:.4e} scaled hartree")
print(f"Model width, L channel closed: {width_closed:.1e} scaled hartree")
print(f"Lattice constant: {lattice_nm:.3f} nm")
print(f"L wavevector: {q_l:.4f} inverse bohr")
print(f"L density of states: {dos(energy_res, m_dos):.3e} per hartree bohr^3")
print(f"Coulomb enhancement S: {coulomb_factor(energy_res, m_dos, eps):.3f}")
print(f"Contact strength, screened point charge: {u_point:.2f} hartree bohr^3")
print(f"Assumed L central-cell shift: {central_shift_mev:.1f} meV")
print(f"Contact strength, central-cell estimate: {u_central:.1f} hartree bohr^3")
print(f"Elastic width, point charge: {elastic_point * HA_MEV * 1000:.4f} micro-eV")
print(f"Elastic width, central cell: {elastic_central * HA_MEV * 1000:.2f} micro-eV")
print(f"Phonon energy: {phonon_mev:.1f} meV")
print(f"Intervalley deformation potential: {deform_ev_cm:.1e} eV/cm")
print(f"Mass density: {mass_density:.0f} kg/m3")
print(f"Phonon width at {temperature:.0f} K: {phonon_cold * HA_MEV:.2f} meV")
print(f"Phonon-limited lifetime at {temperature:.0f} K: {lifetime_fs:.0f} fs")
print(f"Phonon width at 300 K: {phonon_room * HA_MEV:.2f} meV")
print(f"Cold phonon width / binding: {phonon_cold / binding:.2f}")
print(f"Direct gap for nonparabolicity: {gap_ev:.2f} eV")
print(f"Nonparabolic energy shift, estimate: {nonparabolic * HA_MEV:.3f} meV")
print(f"Gamma central-cell shift size, first order only: {central_gamma * HA_MEV:.3f} meV")
print(f"Thermal energy at {temperature:.0f} K: {thermal * HA_MEV:.3f} meV")
print(f"Thermal energy at 300 K: {KB * 300 * HA_MEV:.2f} meV")
print(f"Critical screening length / radius: {critical:.4f}")
print(f"Critical screening length: {screen_length * BOHR_NM:.2f} nm")
print(f"Critical free density at {temperature:.0f} K: {screen_density / BOHR_CM**3:.2e} cm^-3")
print(f"Donor density: {donor_density:.1e} cm^-3")
print(f"Donor density^(1/3) times radius: {overlap:.3f}")
print(f"Ionizing field scale: {field_kv_cm:.3f} kV/cm")
print("OK")
```

It prints:

```
Gamma mass: 0.038 electron masses
Dielectric constant: 16.0
L masses, long. and transv.: 1.59, 0.082 electron masses
L density-of-states mass per valley: 0.2203 electron masses
Gamma edge above L edge: 150.0 meV
Gamma donor binding: 7.4219e-05 hartree
Gamma donor binding: 2.020 meV
Binding from radial mesh: 2.01958 meV
Shift on halving the mesh: 3.8e-05 meV
Gamma donor radius: 421.1 bohr = 22.28 nm
Resonance above L edge: 147.98 meV
L donor binding, variational: 9.06 meV
L donor lengths, transv. and long.: 6.42, 2.28 nm
Resonance above L donor level: 157.0 meV
Model pole width, angle 0.25: 5.1023e-05 scaled hartree
Model pole width, angle 0.35: 5.1023e-05 scaled hartree
Model golden-rule width: 5.1013e-05 scaled hartree
Model width, L channel closed: -1.3e-09 scaled hartree
Lattice constant: 0.566 nm
L wavevector: 0.5087 inverse bohr
L density of states: 5.463e-04 per hartree bohr^3
Coulomb enhancement S: 2.131
Contact strength, screened point charge: 3.03 hartree bohr^3
Assumed L central-cell shift: 4.0 meV
Contact strength, central-cell estimate: 73.1 hartree bohr^3
Elastic width, point charge: 0.0313 micro-eV
Elastic width, central cell: 18.14 micro-eV
Phonon energy: 27.0 meV
Intervalley deformation potential: 4.0e+08 eV/cm
Mass density: 5323 kg/m3
Phonon width at 10 K: 1.19 meV
Phonon-limited lifetime at 10 K: 553 fs
Phonon width at 300 K: 2.61 meV
Cold phonon width / binding: 0.59
Direct gap for nonparabolicity: 0.90 eV
Nonparabolic energy shift, estimate: -0.023 meV
Gamma central-cell shift size, first order only: 0.008 meV
Thermal energy at 10 K: 0.862 meV
Thermal energy at 300 K: 25.85 meV
Critical screening length / radius: 0.8399
Critical screening length: 18.71 nm
Critical free density at 10 K: 2.18e+15 cm^-3
Donor density: 1.0e+14 cm^-3
Donor density^(1/3) times radius: 0.103
Ionizing field scale: 0.906 kV/cm
OK
```
